# Fluorine Density from the Fluorine-to-Argon Emission Ratio: verification in Python

```python
# Actinometry: fluorine density from the F/Ar emission ratio.
# Result under test: S_F/S_Ar = C * n_F/n_Ar, with C free of the electron
# density n_e when both emitting levels are excited directly from the ground
# state by electrons with one common energy distribution, and n_e changes
# neither that distribution nor the yields.
# C = (response ratio)*(branching ratio)*(yield ratio)*k_F/k_Ar.
# k: rate coefficient (cm3/s); T: electron temperature (eV);
# cross section model: s*u/(1+u/w)^2, u = energy above threshold (eV),
# s in angstrom^2/eV, w in eV. Densities in cm^-3, rates in 1/s.
# Material parameters are rough typical values or round model choices.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
V_AU = const.physical_constants["atomic unit of velocity"][0] * 100
AU_RATE = (BOHR * 1e-8) ** 2 * V_AU                           # cm3/s
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def distribution(energy, T, shape):
    """Normalized electron energy distribution (1/eV), mean energy 1.5 T."""
    if shape == "maxwell":
        return (2 / np.sqrt(np.pi) * T ** -1.5 * np.sqrt(energy)
                * np.exp(-energy / T))
    a = gamma(1.25) / gamma(0.75) / (1.5 * T)
    return (2 * a ** 1.5 / gamma(0.75) * np.sqrt(energy)
            * np.exp(-(a * energy) ** 2))


def rate(sigma, threshold, T, shape="maxwell", moment=0):
    """Integral of sigma*speed*distribution*energy^moment above threshold."""
    u = 20 * T * (NODES + 1)
    energy = threshold + u
    speed = np.sqrt(2 * energy / HARTREE)                     # atomic units
    integrand = (sigma(u) / BOHR ** 2 * speed
                 * distribution(energy, T, shape) * energy ** moment)
    return AU_RATE * 20 * T * np.sum(WEIGHTS * integrand)


def hump(s, w):
    return lambda u: s * u / (1 + u / w) ** 2


def populations(n_e, k_direct, decay, quench=0.0, k_eloss=0.0,
                k_meta=0.0, k_step=0.0, k_mix=0.0, meta_loss=1e5):
    """Steady fractions in ground (0), metastable (1), emitting (2) level."""
    G = np.zeros((3, 3))
    transitions = [(0, 2, n_e * k_direct), (0, 1, n_e * k_meta),
                   (1, 2, n_e * k_step), (1, 0, meta_loss + n_e * k_mix),
                   (2, 0, decay), (2, 0, quench), (2, 0, n_e * k_eloss)]
    for start, end, r in transitions:
        G[end, start] += r
        G[start, start] -= r
    G[0] = 1.0                                                # conservation
    return np.linalg.solve(G, np.array([1.0, 0.0, 0.0]))


# ---- example parameters ----
E_F, E_A = 14.7, 13.5
s_F, w_F, s_A, w_A = 0.03, 12.0, 0.04, 10.0
sig_F, sig_A = hump(s_F, w_F), hump(s_A, w_A)
A_F, A_A, b_F, b_A, response = 4.0e7, 4.5e7, 0.8, 1.0, 1.1
T0, p_mTorr, T_gas, x_A, measured = 3.0, 20.0, 400.0, 0.05, 2.0
n_gas = p_mTorr * 1e-3 * const.torr / (const.k * T_gas) * 1e-6
n_A = x_A * n_gas


def factor_C(T, shape="maxwell", threshold_F=E_F):
    return (response * b_F / b_A * rate(sig_F, threshold_F, T, shape)
            / rate(sig_A, E_A, T, shape))


k_F, k_A = rate(sig_F, E_F, T0), rate(sig_A, E_A, T0)
C0 = factor_C(T0)
n_F = measured / C0 * n_A
assert 0 < n_F < n_gas - n_A

# ---- test: distributions have unit norm and mean energy 1.5 T ----
for shape in ("maxwell", "druyvesteyn"):
    norm = quad(lambda e: distribution(e, T0, shape), 0, 150, limit=200)[0]
    mean = quad(lambda e: e * distribution(e, T0, shape), 0, 150,
                limit=200)[0]
    assert abs(norm - 1) < 1e-6 and abs(mean / (1.5 * T0) - 1) < 1e-6


# ---- test: at fixed n_F and n_Ar the signal ratio is free of n_e ----
def signal_ratio(n_e, q_F=0.0, q_A=0.0):
    up_F = populations(n_e, k_F, A_F, quench=q_F)[2]
    up_A = populations(n_e, k_A, A_A, quench=q_A)[2]
    return response * b_F * A_F * n_F * up_F / (b_A * A_A * n_A * up_A)


scan = np.array([signal_ratio(n) for n in (1e9, 1e10, 1e11, 1e12)])
assert np.allclose(scan, C0 * n_F / n_A, rtol=1e-5)
spread = np.ptp(scan) / scan.mean()

# ---- test: only a difference of quenching-to-decay ratios matters ----
assert abs(signal_ratio(1e10, 0.5 * A_F, 0.5 * A_A) / scan[1] - 1) < 1e-5
unequal = signal_ratio(1e10, 0.5 * A_F, 0.2 * A_A) / scan[1]
assert abs(unequal - 1.2 / 1.5) < 1e-5

# ---- test: chord average for cosine n_e and F depleted at the walls ----
drop = 0.3
local_ne = 1e10 * np.cos(np.pi * NODES / 2)
light_F = sum(w * (1 - drop * x * x) * populations(n, k_F, A_F)[2]
              for w, x, n in zip(WEIGHTS, NODES, local_ne))
light_A = sum(w * populations(n, k_A, A_A)[2]
              for w, n in zip(WEIGHTS, local_ne))
chord = light_F * A_F * k_A / (light_A * A_A * k_F)
assert abs(chord - (1 - drop * (1 - 8 / np.pi ** 2))) < 1e-5

# ---- test: closed rate coefficient for power-law onsets ----
for power in (0.5, 1.0, 1.5):
    for T in (1.0, 3.0):
        numeric = rate(lambda u: 0.03 * u ** power, E_F, T)
        mean_speed = 100 * np.sqrt(8 * const.e * T / (np.pi * const.m_e))
        closed = (mean_speed * 0.03e-16 * gamma(power + 1)
                  * T ** (power - 1) * (E_F + (power + 1) * T)
                  * np.exp(-E_F / T))
        assert abs(numeric / closed - 1) < 1e-4


# ---- test: temperature sensitivity from mean exciting energies ----
def exciting_energy(sigma, threshold, T):
    return rate(sigma, threshold, T, moment=1) / rate(sigma, threshold, T)


def slope_C(T, threshold_F):
    h = 1e-3
    up = factor_C(T * np.exp(h), threshold_F=threshold_F)
    down = factor_C(T * np.exp(-h), threshold_F=threshold_F)
    return np.log(up / down) / (2 * h)


mean_F = exciting_energy(sig_F, E_F, T0)
mean_A = exciting_energy(sig_A, E_A, T0)
mean_twin = exciting_energy(sig_F, E_A, T0)
slope, slope_twin = slope_C(T0, E_F), slope_C(T0, E_A)
assert abs(slope - (mean_F - mean_A) / T0) < 1e-5
assert abs(slope_twin - (mean_twin - mean_A) / T0) < 1e-5
assert abs(slope_twin) > 1e-3          # equal thresholds are not sufficient
assert abs(slope_twin) < 0.3 * abs(slope)


# ---- test: low-temperature law for equal thresholds ----
def reduced(T):
    ratio = rate(sig_F, E_A, T) / rate(sig_A, E_A, T)
    return (ratio * s_A / s_F - 1) / T


low_T = 2 * reduced(0.05) - reduced(0.1)
low_T_law = -4 * (1 / w_F - 1 / w_A)
assert abs(low_T / low_T_law - 1) < 0.02   # extrapolation error

# ---- test: for these cross sections, threshold matching reduces
# dependence on distribution ----
shape_change = factor_C(T0, "druyvesteyn") / C0 - 1
twin_C = factor_C(T0, threshold_F=E_A)
shape_twin = factor_C(T0, "druyvesteyn", E_A) / twin_C - 1
assert abs(shape_twin) < 0.5 * abs(shape_change)

# ---- neglected effects, with a test of the stepwise formula ----
k_m = rate(hump(0.04, 10.0), 11.5, T0)
k_s, k_x, nu_m = 5e-9, 2e-7, 1e5
kq_F, kq_A, kel_F, kel_A = 5e-10, 2e-10, 1e-7, 2e-7
k_dis = rate(hump(5e-4, 40.0), 19.0, T0)
n_mol = n_gas - n_A - n_F
dissociative = k_dis * n_mol / (k_F * n_F)
q_F, q_A = kq_F * n_gas, kq_A * n_gas
quench_change = (1 + q_A / A_A) / (1 + q_F / A_F) - 1
wavelength, length = 750e-7, 10.0                             # cm
v_th = 100 * np.sqrt(2 * const.k * T_gas / (40 * const.atomic_mass))
width = v_th / wavelength
profile_area = width * quad(lambda x: np.exp(-x * x), -8, 8)[0]
absorb = wavelength ** 2 / (8 * np.pi) / 3 * A_A / profile_area
beta, bias, depth, eloss = {}, {}, {}, {}
for n_e in (1e10, 1e12):
    meta = dict(k_meta=k_m, k_step=k_s, k_mix=k_x, meta_loss=nu_m)
    pop = populations(n_e, k_A, A_A, **meta)
    plain = populations(n_e, k_A, A_A)
    beta[n_e] = k_s / k_A * n_e * k_m / (nu_m + n_e * (k_x + k_s))
    found = pop[2] / pop[0] / (plain[2] / plain[0]) - 1
    assert abs(found / beta[n_e] - 1) < 1e-6
    depth[n_e] = absorb * length * n_A * pop[1]
    eloss[n_e] = (1 + n_e * kel_A / A_A) / (1 + n_e * kel_F / A_F) - 1
    full_A = populations(n_e, k_A, A_A, q_A, kel_A, **meta)[2]
    full_F = populations(n_e, k_F * (1 + dissociative), A_F, q_F, kel_F)[2]
    full = response * b_F * A_F * n_F * full_F / (b_A * A_A * n_A * full_A)
    bias[n_e] = full / measured - 1
assert beta[1e12] > beta[1e10]
assert beta[1e12] < 100 * beta[1e10]      # growth saturates

# ---- printed numbers ----
print(f"thresholds F, Ar: {E_F}, {E_A} eV")
print(f"onset slopes s F, Ar: {s_F}, {s_A} angstrom^2/eV")
print(f"widths w F, Ar: {w_F}, {w_A} eV")
print(f"total decay rates F, Ar: {A_F:.2e}, {A_A:.2e} 1/s")
print(f"branching F, Ar: {b_F}, {b_A}; response F/Ar: {response}")
print(f"pressure {p_mTorr} mTorr, gas {T_gas} K, Ar fraction {x_A}")
print(f"electron temperature: {T0} eV")
print(f"gas density: {n_gas:.3e} cm^-3")
print(f"argon density: {n_A:.3e} cm^-3")
print(f"k_F: {k_F:.3e} cm3/s")
print(f"k_Ar: {k_A:.3e} cm3/s")
print(f"k_F/k_Ar: {k_F / k_A:.4f}")
print(f"C: {C0:.4f}")
print(f"chosen signal ratio: {measured}")
print(f"n_F/n_Ar: {n_F / n_A:.3f}")
print(f"fluorine density: {n_F:.3e} cm^-3")
print(f"fluorine partial pressure: {p_mTorr * n_F / n_gas:.2f} mTorr")
print(f"ratio spread, n_e 1e9 to 1e12 cm^-3: {spread:.1e} (relative)")
for T in (2.0, 4.0):
    C_T = factor_C(T)
    print(f"T={T} eV: C {C_T:.4f}, n_F {measured / C_T * n_A:.3e} cm^-3")
print(f"mean exciting energy F, Ar: {mean_F:.3f}, {mean_A:.3f} eV")
print(f"dlnC/dlnT, real thresholds: {slope:.4f}")
print(f"dlnC/dlnT, equal thresholds: {slope_twin:.4f}")
print(f"C with equal thresholds, 3 eV: {twin_C:.4f}")
print(f"low-T coefficient, numeric: {low_T:.5f} 1/eV")
print(f"low-T coefficient, formula: {low_T_law:.5f} 1/eV")
print(f"Druyvesteyn change of C: {100 * shape_change:.1f} %")
print(f"same, equal thresholds: {100 * shape_twin:.1f} %")
print(f"wall depletion {drop}: chord mean/centre {chord:.4f}")
print(f"unequal quenching test (0.5, 0.2): factor {unequal:.4f}")
print(f"quenching coefficients F, Ar: {kq_F:.1e}, {kq_A:.1e} cm3/s")
print(f"quenching change of ratio: {100 * quench_change:.2f} %")
print(f"metastable threshold 11.5 eV: k_m {k_m:.3e} cm3/s")
print(f"k_s, k_x: {k_s:.1e}, {k_x:.1e} cm3/s; nu_m {nu_m:.1e} 1/s")
print(f"electron loss coeff. F, Ar: {kel_F:.1e}, {kel_A:.1e} cm3/s")
print(f"dissociative threshold 19 eV: k {k_dis:.3e} cm3/s")
print(f"molecule density (remainder): {n_mol:.3e} cm^-3")
print(f"dissociative part of F signal/direct: {100*dissociative:.2f} %")
print(f"absorption path: {length} cm")
for n_e in (1e10, 1e12):
    print(f"n_e={n_e:.0e} cm^-3: stepwise beta {100 * beta[n_e]:.3f} %")
    print(f"  electron-loss change of ratio {100 * eloss[n_e]:.4f} %")
    print(f"  line-centre optical depth, Ar {depth[n_e]:.4f}")
    print(f"  combined bias, no absorption {100 * bias[n_e]:.2f} %")
print("all tests passed")
```

Running it gives:

```
thresholds F, Ar: 14.7, 13.5 eV
onset slopes s F, Ar: 0.03, 0.04 angstrom^2/eV
widths w F, Ar: 12.0, 10.0 eV
total decay rates F, Ar: 4.00e+07, 4.50e+07 1/s
branching F, Ar: 0.8, 1.0; response F/Ar: 1.1
pressure 20.0 mTorr, gas 400.0 K, Ar fraction 0.05
electron temperature: 3.0 eV
gas density: 4.828e+14 cm^-3
argon density: 2.414e+13 cm^-3
k_F: 2.525e-11 cm3/s
k_Ar: 4.246e-11 cm3/s
k_F/k_Ar: 0.5948
C: 0.5234
chosen signal ratio: 2.0
n_F/n_Ar: 3.821
fluorine density: 9.224e+13 cm^-3
fluorine partial pressure: 3.82 mTorr
ratio spread, n_e 1e9 to 1e12 cm^-3: 3.1e-07 (relative)
T=2.0 eV: C 0.4209, n_F 1.147e+14 cm^-3
T=4.0 eV: C 0.5866, n_F 8.231e+13 cm^-3
mean exciting energy F, Ar: 19.786, 18.446 eV
dlnC/dlnT, real thresholds: 0.4467
dlnC/dlnT, equal thresholds: 0.0595
C with equal thresholds, 3 eV: 0.7321
low-T coefficient, numeric: 0.06661 1/eV
low-T coefficient, formula: 0.06667 1/eV
Druyvesteyn change of C: -49.5 %
same, equal thresholds: -4.8 %
wall depletion 0.3: chord mean/centre 0.9432
unequal quenching test (0.5, 0.2): factor 0.8000
quenching coefficients F, Ar: 5.0e-10, 2.0e-10 cm3/s
quenching change of ratio: -0.39 %
metastable threshold 11.5 eV: k_m 7.343e-11 cm3/s
k_s, k_x: 5.0e-09, 2.0e-07 cm3/s; nu_m 1.0e+05 1/s
electron loss coeff. F, Ar: 1.0e-07, 2.0e-07 cm3/s
dissociative threshold 19 eV: k 1.937e-13 cm3/s
molecule density (remainder): 3.664e+14 cm^-3
dissociative part of F signal/direct: 3.05 %
absorption path: 10.0 cm
n_e=1e+10 cm^-3: stepwise beta 0.085 %
  electron-loss change of ratio 0.0019 %
  line-centre optical depth, Ar 0.0061
  combined bias, no absorption 2.56 %
n_e=1e+12 cm^-3: stepwise beta 2.835 %
  electron-loss change of ratio 0.1940 %
  line-centre optical depth, Ar 0.2024
  combined bias, no absorption 0.04 %
all tests passed
```
